# Choosing the Overlap Cutoff in Noisy Nonorthogonal Configuration Interaction: a program that tests the result

```python
"""
Noise and truncation in the generalized eigenproblem H c = E S c.

Result under test: keep the k largest eigenvalues s of the overlap S.
Gaussian noise W in H (standard deviation sigma off the diagonal and
sqrt(2)*sigma on it) gives the ground energy the mean square error
    (T_k + b_k)^2 + 2 sigma^2 |c_k|^4     for small noise,
T_k : truncation error, E_k minus the energy of the full space
c_k : ground vector in the original states, with c^T S c = 1
b_k : second-order noise bias (negative)
kappa : largest ratio of noise to energy gap, small if the formula holds
Example: H2, all gerade singlet valence bond structures of 8 s Gaussians.
Energies are in hartree (Eh) unless a printed label says mEh.
"""
import numpy as np
from scipy import constants
from scipy.special import ndtr
from pyscf import gto, fci

# ---------- valence bond structures of H2 ----------
bond_length = 1.4
exponents = [0.2, 0.5, 1.25, 3.125]
mol = gto.M(atom=f"H 0 0 0; H 0 0 {bond_length}", unit="Bohr", verbose=0,
            basis={"H": [[0, [a, 1.0]] for a in exponents]})
S_ao = mol.intor("int1e_ovlp")
h_ao = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
n_ao = S_ao.shape[0]
eri = mol.intor("int2e").reshape((n_ao,) * 4)
S_pair = np.kron(S_ao, S_ao)
H_pair = (np.kron(h_ao, S_ao) + np.kron(S_ao, h_ao)
          + eri.transpose(0, 2, 1, 3).reshape(n_ao**2, n_ao**2)
          + S_pair * mol.energy_nuc())

half = n_ao // 2
structures, seen = [], set()
for p in range(n_ao):
    for q in range(p, n_ao):
        image = tuple(sorted(((p + half) % n_ao, (q + half) % n_ao)))
        if (p, q) in seen:
            continue
        seen.update([(p, q), image])
        coef = np.zeros((n_ao, n_ao))
        for i, j in [(p, q), image]:
            coef[i, j] += 1.0
            coef[j, i] += 1.0
        vec = coef.ravel()
        structures.append(vec / np.sqrt(vec @ S_pair @ vec))
B = np.array(structures).T
S = B.T @ S_pair @ B
H = B.T @ H_pair @ B
S, H = (S + S.T) / 2, (H + H.T) / 2
M = S.shape[0]

s, U = np.linalg.eigh(S)
s, U = s[::-1], U[:, ::-1]
assert s[-1] > 0
X = U / np.sqrt(s)
Hp = X.T @ H @ X
Hp = (Hp + Hp.T) / 2
E_trunc = np.array([np.linalg.eigvalsh(Hp[:k, :k])[0]
                    for k in range(1, M + 1)])
E_full = E_trunc[-1]
T = E_trunc - E_full
assert np.all(np.diff(E_trunc) < 1e-10)

# full CI in the determinant basis, an independent route to E_full
w, V = np.linalg.eigh(S_ao)
L = V @ np.diag(w**-0.5) @ V.T
eri_orth = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, L, L, L, L,
                     optimize=True)
E_fci = fci.direct_spin1.kernel(L.T @ h_ao @ L, eri_orth, n_ao,
                                (1, 1))[0] + mol.energy_nuc()
assert abs(E_fci - E_full) < 1e-8


# ---------- noise tools ----------
def draw_noise(count, sigma, seed):
    g = np.random.default_rng(seed).standard_normal((count, M, M))
    return sigma * (g + g.swapaxes(1, 2)) / np.sqrt(2)


def perturbation_data(Hk, sigma):
    """Energy, vector, |c|^2, variance, bias and kappa; Hk may be a batch."""
    k = Hk.shape[-1]
    e, y = np.linalg.eigh(Hk)
    A = y.swapaxes(-1, -2) @ (y / s[:k, None])   # products c_m . c_n
    a0 = A[..., 0, 0]
    an = np.diagonal(A, axis1=-2, axis2=-1)[..., 1:]
    gap = e[..., 1:] - e[..., :1]
    a0x = a0[..., None]
    bias = -sigma**2 * np.sum((an * a0x + A[..., 0, 1:]**2) / gap, axis=-1)
    kappa = np.max(np.sqrt(2) * sigma * np.maximum(an, a0x) / gap,
                   axis=-1, initial=0.0)
    return e[..., 0], y[..., :, 0], a0, 2 * sigma**2 * a0**2, bias, kappa


def estimate_risk(H_noisy, sigma, limit):
    """Estimate the mean square error for k <= K from noisy H, exact S, sigma."""
    count = len(H_noisy)
    E, a, b, kap = (np.zeros((count, M)) for _ in range(4))
    Y = np.zeros((count, M, M))
    for k in range(1, M + 1):
        e0, y0, a0, _, bias, kappa = perturbation_data(
            H_noisy[:, :k, :k], sigma)
        E[:, k-1], a[:, k-1], b[:, k-1], kap[:, k-1] = e0, a0, bias, kappa
        Y[:, k-1, :k] = y0
    K = np.cumprod(kap <= limit, axis=1).sum(axis=1)
    row = np.arange(count)
    cross = np.einsum("nka,na->nk", Y, Y[row, K-1] / s)
    D = E - E[row, K-1][:, None] + b[row, K-1][:, None]
    risk = D**2 - 2*sigma**2*a[row, K-1][:, None]**2 + 4*sigma**2*cross**2
    risk[np.arange(1, M + 1)[None, :] > K[:, None]] = np.inf
    return E, risk, K


def sampled_errors(Wp):
    return np.array([np.linalg.eigvalsh(Hp[:k, :k] + Wp[:, :k, :k])[:, 0]
                     - E_full for k in range(1, M + 1)]).T


# ---------- amplification of matrix elements ----------
Wp = X.T @ draw_noise(4000, 1.0, 1) @ X
measured = np.sqrt(np.mean(Wp**2, axis=0))
expected = np.sqrt(1 + np.eye(M)) / np.sqrt(np.outer(s, s))
amp_dev = np.max(np.abs(measured / expected - 1))
assert amp_dev < 0.08        # sampling error is about 0.011 per element

# ---------- variance, bias and risk estimate at small noise ----------
sig_small = 0.03 * s[-1]
pairs = 1200
Wp = X.T @ draw_noise(pairs, sig_small, 2) @ X
Ep, Rp, _ = estimate_risk(Hp + Wp, sig_small, np.inf)
Em, Rm, _ = estimate_risk(Hp - Wp, sig_small, np.inf)
small = [perturbation_data(Hp[:k, :k], sig_small) for k in range(1, M + 1)]
v_small = np.array([d[3] for d in small])
b_small = np.array([d[4] for d in small])
std_ratio = np.sqrt(np.mean(((Ep - Em)/2)**2, axis=0) / v_small)
assert np.max(np.abs(std_ratio - 1)) < 0.12   # sampling error about 0.02
even = (Ep + Em) / 2 - E_trunc
bias_err = np.abs(even.mean(axis=0) - b_small)
bias_se = even.std(axis=0) / np.sqrt(pairs)
assert np.all(bias_err < 5*bias_se + 0.03*np.abs(b_small) + 2e-14)
risk_pair = (Rp + Rm) / 2
target = (T + b_small)**2 + v_small
risk_se = risk_pair.std(axis=0) / np.sqrt(pairs)
scale = v_small + 2*T*(np.abs(b_small) + abs(b_small[-1]))
assert np.all(np.abs(risk_pair.mean(axis=0) - target)
              < 5*risk_se + 0.03*scale)


# ---------- noise in H and S: finite differences ----------
def truncated_energy(Hx, Sx, k):
    sv, Uv = np.linalg.eigh(Sx)
    Xk = Uv[:, -k:] / np.sqrt(sv[-k:])
    return np.linalg.eigvalsh(Xk.T @ Hx @ Xk)[0]


k_mid = max(range(6, 12), key=lambda k: s[k-1] / s[k])
dH, dS = draw_noise(2, 1.0, 3)
step = 1e-7
fd = (truncated_energy(H + step*dH, S + step*dS, k_mid)
      - truncated_energy(H - step*dH, S - step*dS, k_mid)) / (2*step)
y = np.linalg.eigh(Hp[:k_mid, :k_mid])[1][:, 0]
c = X[:, :k_mid] @ y
direct = c @ (dH - E_trunc[k_mid-1]*dS) @ c
kept, lost = U[:, :k_mid], U[:, k_mid:]
mix = (lost.T @ dS @ kept) / (s[None, :k_mid] - s[k_mid:, None])
rotation = 2 * (lost.T @ H @ c) @ mix @ (kept.T @ c)
assert abs(fd - direct - rotation) < 1e-3 * (1 + abs(fd))

# ---------- total error as a function of the cutoff ----------
sig_main = 1e-3
levels = [1e-6, 1e-5, 1e-4, 1e-3, 1e-2]
unit_noise = X.T @ draw_noise(1200, 1.0, 4) @ X
errors = {g: sampled_errors(g * unit_noise) for g in levels}
rmse = {g: np.sqrt(np.mean(errors[g]**2, axis=0)) for g in levels}
best = {g: int(np.argmin(rmse[g])) + 1 for g in levels}
main = [perturbation_data(Hp[:k, :k], sig_main) for k in range(1, M + 1)]
norm2, var, bias, kappa = (np.array([d[i] for d in main])
                           for i in (2, 3, 4, 5))
formula = np.sqrt((T + bias)**2 + var)
valid = kappa <= 0.1
assert valid.sum() >= 3
assert np.max(np.abs(formula[valid] / rmse[sig_main][valid] - 1)) < 0.1
k_best = best[sig_main]
k_form = int(np.argmin(np.where(valid, formula, np.inf))) + 1
assert 1 < k_best < M
assert rmse[sig_main][-1] > 2 * rmse[sig_main][k_best-1]
assert best[levels[-1]] < best[levels[0]]

# collapse: the lowest eigenvalue lies below the last diagonal element
collapse = np.mean(errors[sig_main][:, -1] < -1.0)
bound = ndtr((E_full - 1.0 - Hp[-1, -1]) * s[-1] / (np.sqrt(2)*sig_main))
assert collapse >= bound - 4 * np.sqrt(0.25 / 1200)

# fresh noise: the chosen cutoff and the selector that sees one noisy H
Wp = X.T @ draw_noise(1200, sig_main, 5) @ X
E_new, risk_new, K_new = estimate_risk(Hp + Wp, sig_main, 0.1)
rmse_new = np.sqrt(np.mean((E_new - E_full)**2, axis=0))
assert rmse_new[k_best-1] < 1.15 * rmse_new.min()
pick = np.argmin(risk_new, axis=1)
rmse_pick = np.sqrt(np.mean((E_new[np.arange(1200), pick] - E_full)**2))
assert rmse_pick < 0.5 * rmse_new[-1]

# noisy overlap: eigenvalues move by no more than the norm of the noise
noise_S = draw_noise(1, sig_main, 6)[0]
s_noisy = np.linalg.eigvalsh(S + noise_S)[::-1]
norm_S = np.linalg.norm(noise_S, 2)
assert np.max(np.abs(s_noisy - s)) <= norm_S + 1e-12

# ---------- output ----------
kj = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1e3
print(f"H2 bond length {bond_length} bohr; exponents {exponents} bohr^-2")
print(f"number of structures M = {M}; condition number {s[0]/s[-1]:.3e}")
print(f"full-space energy {E_full:.8f} Eh; full CI {E_fci:.8f} Eh")
print(f"last diagonal element of transformed H: {Hp[-1, -1]:.3f} Eh")
print(f"amplification law, largest relative deviation {amp_dev:.3f}")
print(f"small-noise test sigma {sig_small:.3e} Eh; std ratio "
      f"{std_ratio.min():.3f} to {std_ratio.max():.3f}")
print(f"bias at k=M, small noise: sampled {even.mean(axis=0)[-1]:.3e} Eh, "
      f"formula {b_small[-1]:.3e} Eh")
print(f"H and S noise, k={k_mid}, slope: finite difference {fd:.5f}, "
      f"direct {direct:.5f}, rotation {rotation:.5f} Eh")
print(f"main noise sigma = {sig_main:.0e} Eh; columns T, bias, rms in mEh")
print(" k      s_k        T_k     |c_k|^2   kappa      bias"
      "     rms formula  rms sampled")
for k in range(M):
    print(f"{k+1:2d} {s[k]:10.3e} {1e3*T[k]:10.4g} {norm2[k]:9.4f} "
          f"{kappa[k]:9.2e} {1e3*bias[k]:10.3g} {1e3*formula[k]:11.4g} "
          f"{1e3*rmse[sig_main][k]:11.4g}")
print(f"best k (sampled) {k_best}; cutoff between {s[k_best]:.3e} "
      f"and {s[k_best-1]:.3e}")
print(f"best k (formula, kappa <= 0.1) {k_form}; its sampled rms "
      f"{1e3*rmse[sig_main][k_form-1]:.4g} mEh")
print(f"rms at best k: {1e3*rmse[sig_main][k_best-1]:.4g} mEh = "
      f"{kj*rmse[sig_main][k_best-1]:.4g} kJ/mol")
print(f"mean error at best k: "
      f"{1e3*errors[sig_main][:, k_best-1].mean():.4g} mEh")
print(f"collapse by over 1 Eh at k=M: sampled {collapse:.3f}, "
      f"lower bound {bound:.3f}")
print(f"fresh noise: rms at best k {1e3*rmse_new[k_best-1]:.4g} mEh, "
      f"lowest rms {1e3*rmse_new.min():.4g} mEh")
print(f"selector from one noisy H: rms {1e3*rmse_pick:.4g} mEh, "
      f"median k {np.median(pick + 1):.0f}, "
      f"median reference K {np.median(K_new):.0f}")
print(f"noisy S: noise norm {norm_S:.3e}, lowest eigenvalue "
      f"{s_noisy[-1]:.3e}, negative ones {np.sum(s_noisy < 0)}")
print("scan: sigma (Eh), best k, s at best k, rms best, rms k=M (mEh)")
for g in levels:
    print(f"{g:.0e} {best[g]:3d} {s[best[g]-1]:10.3e} "
          f"{1e3*rmse[g][best[g]-1]:10.4g} {1e3*rmse[g][-1]:10.4g}")
print("all tests passed")
```

Printed output:

```
H2 bond length 1.4 bohr; exponents [0.2, 0.5, 1.25, 3.125] bohr^-2
number of structures M = 20; condition number 2.267e+05
full-space energy -1.14142428 Eh; full CI -1.14142428 Eh
last diagonal element of transformed H: 8.743 Eh
amplification law, largest relative deviation 0.031
small-noise test sigma 1.702e-06 Eh; std ratio 0.975 to 1.021
bias at k=M, small noise: sampled -2.919e-09 Eh, formula -2.983e-09 Eh
H and S noise, k=6, slope: finite difference 0.26829, direct 0.28702, rotation -0.01874 Eh
main noise sigma = 1e-03 Eh; columns T, bias, rms in mEh
 k      s_k        T_k     |c_k|^2   kappa      bias     rms formula  rms sampled
 1  1.286e+01      255.4    0.0777  0.00e+00         -0       255.4       255.4
 2  2.722e+00      32.31    0.1018  1.81e-04  -1.54e-05       32.31       32.31
 3  2.339e+00      22.06    0.1015  1.95e-04  -2.73e-05       22.06       22.06
 4  6.859e-01      20.95    0.1020  4.28e-04     -6e-05       20.95       20.95
 5  5.318e-01      12.72    0.1149  9.14e-04  -0.000164       12.72       12.71
 6  4.435e-01      7.143    0.1187  9.18e-04  -0.000251       7.145       7.144
 7  1.120e-01      6.594    0.1185  1.95e-03  -0.000484       6.595       6.596
 8  9.924e-02      6.301    0.1186  2.22e-03  -0.000721       6.303       6.303
 9  7.815e-02      2.313    0.1371  3.56e-03   -0.00141        2.32       2.323
10  6.089e-02      2.312    0.1372  3.89e-03   -0.00214       2.318       2.321
11  1.813e-02      1.017    0.1477  4.47e-03   -0.00344       1.034       1.038
12  1.488e-02     0.6592    0.1564  8.97e-03   -0.00577      0.6898      0.6961
13  1.269e-02     0.6231    0.1592  1.34e-02   -0.00962      0.6535        0.66
14  1.042e-02     0.3846    0.1651  1.53e-02    -0.0129      0.4389      0.4469
15  3.141e-03     0.2601    0.1751  3.62e-02    -0.0233      0.3427      0.3492
16  2.394e-03     0.2472    0.1743  4.44e-02    -0.0362      0.3245      0.3302
17  1.816e-03     0.1028    0.1920  4.76e-02    -0.0567      0.2755      0.2839
18  3.896e-04    0.09729    0.1933  1.67e-01     -0.139      0.2765       376.2
19  2.035e-04   0.003727    0.2559  2.34e-01     -0.363      0.5099        1944
20  5.674e-05          0    0.2634  9.71e-01      -1.03       1.095   1.691e+04
best k (sampled) 17; cutoff between 3.896e-04 and 1.816e-03
best k (formula, kappa <= 0.1) 17; its sampled rms 0.2839 mEh
rms at best k: 0.2839 mEh = 0.7454 kJ/mol
mean error at best k: 0.05289 mEh
collapse by over 1 Eh at k=M: sampled 0.765, lower bound 0.331
fresh noise: rms at best k 0.2809 mEh, lowest rms 0.2809 mEh
selector from one noisy H: rms 0.3295 mEh, median k 16, median reference K 17
noisy S: noise norm 9.717e-03, lowest eigenvalue -2.570e-03, negative ones 2
scan: sigma (Eh), best k, s at best k, rms best, rms k=M (mEh)
1e-06  20  5.674e-05  0.0003751  0.0003751
1e-05  20  5.674e-05   0.003755   0.003755
1e-04  19  2.035e-04    0.03701      76.07
1e-03  17  1.816e-03     0.2839  1.691e+04
1e-02  11  1.813e-02      2.258   2.27e+05
all tests passed
```
